# What implicit stabilization does to the clock of a polarization simulation: a numerical check

```python
# Result under test: for dP/dt = -L*mu, the stabilized step
#   (Pnew - P)/(L*dt) = -mu(P) - S*(Pnew - P)
# advances P by an unstabilized step dt_eff = dt/(1 + L*S*dt).
# It is stable for any dt if S is large enough, but its clock is wrong.
# P: polarization (uC/cm2), E: field (MV/cm), t: time (ns), x: length (nm)
# mu = -(E + a*P - b*P**3) - kappa*P'' ; L: kinetic coefficient
# In the film runs the kappa term is taken at Pnew, the rest of mu at P.
# S: stabilization constant ; M: largest local curvature on the range used
import numpy as np
from scipy import constants
from scipy.fft import dct, idct
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

P0 = 20.0            # zero-field polarization
Ec = 1.0             # intrinsic (homogeneous) coercive field
viscosity = 1.0      # ohm m
E_on = 2.0           # applied field
S = 0.5              # (MV/cm)/(uC/cm2)
kappa = 0.1          # (MV/cm)/(uC/cm2) nm2
target = 10.0        # polarization that defines the switching time
a = 3 * np.sqrt(3) * Ec / (2 * P0)
b = a / P0**2
L = (1 / viscosity) * 1e8 * 1e-9 / 1e-2   # (uC/cm2)/(MV/cm)/ns


def force(P, E):
    return E + a * P - b * P**3


def stabilized_step(P, E, dt, stab):
    """Solve the defining linear equation for the new polarization."""
    return (P / (L * dt) + stab * P + force(P, E)) / (1 / (L * dt) + stab)


def effective(dt, stab=S):
    return dt / (1 + L * stab * dt)


print(f"Landau a = {a:.5f} (MV/cm)/(uC/cm2)")
print(f"Landau b = {b:.4e} (MV/cm)/(uC/cm2)^3")
print(f"kinetic coefficient L = {L:.3f} (uC/cm2)/(MV/cm)/ns")
print(f"P0 = {P0:.1f} uC/cm2, Ec = {Ec:.1f} MV/cm, E = {E_on:.1f} MV/cm")
print(f"S = {S:.2f} (MV/cm)/(uC/cm2), kappa = {kappa:.2f} same x nm2")

# The intrinsic coercive field found from the force itself
grid = np.linspace(-P0, 0, 200001)
assert abs(-force(grid, 0.0).min() - Ec) < 1e-6 * 10

# Final well and curvature bound
P_well = brentq(lambda P: force(P, E_on), P0, 2 * P0)
scan = np.linspace(-P_well, P_well, 2001)
M = np.max(-np.gradient(force(scan, E_on), scan, edge_order=2))
assert abs(M - (-a + 3 * b * P_well**2)) < 1e-4 * M
M = -a + 3 * b * P_well**2
assert S >= M
print(f"well at E: {P_well:.3f} uC/cm2, M = {M:.4f} (MV/cm)/(uC/cm2)")
print(f"step ceiling 1/(L S) = {1/(L*S):.4f} ns")
print(f"explicit stability limit 2/(L M) = {2/(L*M):.4f} ns")

# Uniform film: same trajectory as explicit steps of length dt_eff
for dt in (0.1, 1.0, 10.0):
    P_s = P_e = -P0
    for _ in range(30):
        P_s = stabilized_step(P_s, E_on, dt, S)
        P_e = P_e + L * effective(dt) * force(P_e, E_on)
        assert abs(P_s - P_e) < 1e-9


# Linear stability thresholds, measured by growth of a small deviation
def growth(dt, stab):
    P = P_well - 1e-3
    for _ in range(30):
        P = stabilized_step(P, E_on, dt, stab)
    return abs(P - P_well) / 1e-3


assert growth(0.95 * 2 / (L * M), 0.0) < 0.1
assert growth(1.05 * 2 / (L * M), 0.0) > 5
assert growth(1e4, 0.55 * M) < 0.1
assert growth(1e4, 0.45 * M) > 5

P, blow_steps = -P0, 0
while abs(P) < 1e3 and blow_steps < 100:
    P = P + L * 1.0 * force(P, E_on)
    blow_steps += 1
assert abs(P) >= 1e3
print(f"explicit, dt = 1 ns: |P| > 1000 uC/cm2 after {blow_steps} steps")


# Switching time: quadrature against step counting
def steps_to_target(dt, stab):
    P, n = -P0, 0
    while True:
        P_new = stabilized_step(P, E_on, dt, stab)
        if P_new >= target:
            return n + (target - P) / (P_new - P)
        P, n = P_new, n + 1
        assert n < 100000


T_true = quad(lambda P: 1 / (L * force(P, E_on)), -P0, target)[0]
print(f"true time from {-P0:.0f} to {target:.0f} uC/cm2 = {T_true:.4f} ns")
for dt in (0.01, 0.1, 1.0, 10.0):
    n = steps_to_target(dt, S)
    corrected = n * effective(dt)
    assert abs(corrected / T_true - 1) < 0.06   # first-order step error
    print(f"dt {dt:5.2f} ns: dt_eff {effective(dt):.5f} ns, steps {n:.2f}, "
          f"label {n*dt:.3f} ns, corrected {corrected:.4f} ns")

h = 0.002
log_coefficient = 0.5 * np.log(force(target, E_on) / force(-P0, E_on))
measured = (steps_to_target(h, 0.0) * h - T_true) / h
assert abs(measured - log_coefficient) < 0.01
print(f"leftover time error / dt_eff: run {measured:.4f}, "
      f"formula {log_coefficient:.4f}")
dt_one = 0.01 / (L * S)
clock_error = steps_to_target(dt_one, S) * dt_one / T_true - 1
assert abs(clock_error - 0.01) < 0.001
print(f"dt for 1 % clock error = {dt_one:.4f} ns, "
      f"run gives {100*clock_error:.3f} %")

# Fast relaxation in the well is not repaired by relabelling the clock
dt = 10.0
ratio_scheme = (P_well - stabilized_step(P_well - 1e-3, E_on, dt, S)) / 1e-3
sol = solve_ivp(lambda t, y: L * force(y, E_on), (0, effective(dt)),
                [P_well - 1e-3], rtol=1e-11, atol=1e-12)
ratio_true = (P_well - sol.y[0, -1]) / 1e-3
assert abs(ratio_scheme - (1 - L * M * effective(dt))) < 1e-3
assert abs(ratio_true - np.exp(-L * M * effective(dt))) < 1e-3
print(f"well deviation kept per step, dt = 10 ns: scheme {ratio_scheme:.4f}, "
      f"true over dt_eff {ratio_true:.4f}")


# Film with a gradient term; zero-slope ends, cosine transform solves exactly
def field_step(P, E, dt, stab, dx):
    k = np.arange(P.size)
    eig = (2 - 2 * np.cos(np.pi * k / P.size)) / dx**2
    rhs = P / (L * dt) + stab * P + force(P, E)
    return idct(dct(rhs, norm="ortho") /
                (1 / (L * dt) + stab + kappa * eig), norm="ortho")


n_small, dx_small = 60, 0.2
A = 2 * np.eye(n_small) - np.eye(n_small, k=1) - np.eye(n_small, k=-1)
A[0, 0] = A[-1, -1] = 1
A /= dx_small**2


def energy(P):
    local = -a * P**2 / 2 + b * P**4 / 4 - E_on * P
    return dx_small * (local.sum() + kappa / 2 * P @ A @ P)


rng = np.random.default_rng(4)
rises = 0
for dt in (1.0, 10.0, 1e6):
    P = rng.uniform(-P_well, P_well, n_small)
    for _ in range(40):
        matrix = (1 / (L * dt) + S) * np.eye(n_small) + kappa * A
        new = np.linalg.solve(matrix, P / (L * dt) + S * P + force(P, E_on))
        other = field_step(P, E_on, effective(dt), 0.0, dx_small)
        assert np.max(np.abs(new - other)) < 1e-8
        d = new - P
        bound = dx_small * ((1 / (L * dt) + S - M / 2) * d @ d
                            + kappa / 2 * d @ A @ d)
        change = energy(new) - energy(P)
        slack = 1e-10 * (1 + abs(energy(P)))    # rounding only
        assert change <= -bound + slack
        assert np.max(np.abs(new)) <= P_well * (1 + 1e-10)
        rises += int(change > slack)
        P = new
print(f"energy rises in 120 steps, dt = 1, 10, 1e6 ns: {rises}")

# Domain-wall speed: exact continuum front against simulation
E_wall = 0.2
P1, P2, P3 = np.sort(np.roots([-b, 0, a, E_wall]).real)
width = 2 * np.sqrt(2 * kappa / b) / (P3 - P1)
v_true = -3 * P2 * L * np.sqrt(kappa * b / 2)


def wall_speed(dt, stab, dx, settle, steps):
    x = (np.arange(int(round(60 / dx))) + 0.5) * dx
    P = (P1 + P3) / 2 - (P3 - P1) / 2 * np.tanh((x - 20) / width)
    for _ in range(settle):
        P = field_step(P, E_wall, dt, stab, dx)
    start = P.sum()
    for _ in range(steps):
        P = field_step(P, E_wall, dt, stab, dx)
    return (P.sum() - start) * dx / ((P3 - P1) * steps * dt)


v_fine = wall_speed(0.01, 0.0, 0.1, 200, 2000)
v_coarse = wall_speed(0.01, 0.0, 0.2, 200, 2000)
assert abs(v_fine / v_true - 1) < 0.01
assert abs(v_coarse / v_fine - 1) < 0.01
print(f"wall: E = {E_wall:.1f} MV/cm, P2 = {P2:.4f} uC/cm2, "
      f"w = {width:.4f} nm")
print(f"wall speed: exact {v_true:.5f} nm/ns, fine run {v_fine:.5f} nm/ns")
print(f"speed shift, mesh 0.1 to 0.2 nm: {100*(v_coarse/v_fine-1):.3f} %")
for dt in (1.0, 10.0):
    v_label = wall_speed(dt, S, 0.1, 50, 200)
    v_formula = v_true / (1 + L * dt * (S + 4 * kappa / (5 * width**2)))
    assert abs(v_label / v_formula - 1) < 0.01
    print(f"dt {dt:4.1f} ns: label speed {v_label:.5f}, formula "
          f"{v_formula:.5f}, corrected {v_label*dt/effective(dt):.5f} nm/ns")


# Coercive field in a linear ramp: accurate integration against the scheme
def true_coercive(rate):
    def crossing(t, y):
        return y[0]
    crossing.terminal = True
    out = solve_ivp(lambda t, y: L * force(y, rate * t), (0, 2 / rate),
                    [-P0], events=crossing, rtol=1e-9, atol=1e-9,
                    max_step=0.02 / rate)
    assert len(out.t_events[0]) == 1
    return rate * out.t_events[0][0]


def scheme_coercive(rate, dt):
    P, n = -P0, 0
    while True:
        new = stabilized_step(P, rate * n * dt, dt, S)
        if new >= 0:
            return rate * dt * (n - P / (new - P))
        P, n = new, n + 1
        assert n < 100000


rate = 0.02
Ec_true = true_coercive(rate)
print(f"ramp {rate:.2f} MV/cm/ns: true coercive field {Ec_true:.4f} MV/cm")
for dt in (0.1, 1.0):
    Ec_scheme = scheme_coercive(rate, dt)
    fast_rate = rate * (1 + L * S * dt)
    Ec_fast = true_coercive(fast_rate)
    # a first-order scheme lags by a few steps of the ramp
    assert abs(Ec_scheme - Ec_fast) < 4 * rate * dt
    assert abs(Ec_scheme - Ec_fast) < abs(Ec_scheme - Ec_true)
    print(f"dt {dt:.1f} ns: scheme {Ec_scheme:.4f} MV/cm; true at "
          f"{fast_rate:.3f} MV/cm/ns {Ec_fast:.4f} MV/cm")

# Sizes of neglected effects; rough inputs for a hafnia-based capacitor
thickness, area_um2, resistance = 10.0, 10.0, 50.0   # nm, um2, ohm
breakdown, screening = 4.0, 0.01     # MV/cm, nm (length/permittivity)
heat_capacity, conductivity = 2.5, 1.0   # J/cm3/K, W/m/K
cell = 0.5                               # nm
voltage = E_on * 1e8 * thickness * 1e-9
E_dep = P0 * 1e-2 * screening / (constants.epsilon_0 * thickness) / 1e8
peak_rate = L * np.max(force(np.linspace(-P0, P_well, 4001), E_on))
current = peak_rate * 1e7 * area_um2 * 1e-12         # A
barrier = a * P0**2 / 4                              # J/cm3


def enthalpy(P):
    return -a * P**2 / 2 + b * P**4 / 4 - E_on * P


heat = enthalpy(-P0) - enthalpy(P_well)              # J/cm3
cooling = (thickness * 1e-9)**2 * heat_capacity * 1e6 / conductivity * 1e9
print(f"film {thickness:.0f} nm, area {area_um2:.0f} um2, "
      f"voltage {voltage:.2f} V, series {resistance:.0f} ohm")
print(f"field / rough breakdown field ({breakdown:.0f} MV/cm) = "
      f"{E_on/breakdown:.2f}")
print(f"depolarizing field, screening {screening:.2f} nm: {E_dep:.3f} MV/cm")
print(f"peak switching current {current*1e3:.2f} mA, series drop "
      f"{current*resistance:.3f} V")
for temperature in (300.0, 358.0):
    in_kT = barrier * 1e6 * (width * 1e-9)**3 / (constants.k * temperature)
    print(f"local zero-field energy barrier times w^3 (no gradient energy, not an activation barrier) at {temperature:.0f} K: "
          f"{in_kT:.2f} kT")
print(f"energy dissipated {heat:.1f} J/cm3, adiabatic rise from it "
      f"{heat/heat_capacity:.1f} K (rough {heat_capacity:.1f} J/cm3/K)")
print(f"heat diffusion time across film {cooling:.2f} ns "
      f"(rough {conductivity:.0f} W/m/K)")
print(f"wall tanh length w / rough lattice cell ({cell:.1f} nm) = {width/cell:.2f}")
print("finished without a failed check")
```

It prints:

```
Landau a = 0.12990 (MV/cm)/(uC/cm2)
Landau b = 3.2476e-04 (MV/cm)/(uC/cm2)^3
kinetic coefficient L = 10.000 (uC/cm2)/(MV/cm)/ns
P0 = 20.0 uC/cm2, Ec = 1.0 MV/cm, E = 2.0 MV/cm
S = 0.50 (MV/cm)/(uC/cm2), kappa = 0.10 same x nm2
well at E: 25.355 uC/cm2, M = 0.4964 (MV/cm)/(uC/cm2)
step ceiling 1/(L S) = 0.2000 ns
explicit stability limit 2/(L M) = 0.4029 ns
explicit, dt = 1 ns: |P| > 1000 uC/cm2 after 5 steps
true time from -20 to 10 uC/cm2 = 1.9477 ns
dt  0.01 ns: dt_eff 0.00952 ns, steps 204.70, label 2.047 ns, corrected 1.9496 ns
dt  0.10 ns: dt_eff 0.06667 ns, steps 29.38, label 2.938 ns, corrected 1.9587 ns
dt  1.00 ns: dt_eff 0.16667 ns, steps 11.79, label 11.791 ns, corrected 1.9651 ns
dt 10.00 ns: dt_eff 0.19608 ns, steps 10.03, label 100.289 ns, corrected 1.9664 ns
leftover time error / dt_eff: run 0.1976, formula 0.1984
dt for 1 % clock error = 0.0020 ns, run gives 1.020 %
well deviation kept per step, dt = 10 ns: scheme 0.0266, true over dt_eff 0.3778
energy rises in 120 steps, dt = 1, 10, 1e6 ns: 0
wall: E = 0.2 MV/cm, P2 = -1.5489 uC/cm2, w = 1.2436 nm
wall speed: exact 0.18724 nm/ns, fine run 0.18616 nm/ns
speed shift, mesh 0.1 to 0.2 nm: -0.195 %
dt  1.0 ns: label speed 0.02872, formula 0.02873, corrected 0.17234 nm/ns
dt 10.0 ns: label speed 0.00333, formula 0.00333, corrected 0.16997 nm/ns
ramp 0.02 MV/cm/ns: true coercive field 1.1547 MV/cm
dt 0.1 ns: scheme 1.2024 MV/cm; true at 0.030 MV/cm/ns 1.1999 MV/cm
dt 1.0 ns: scheme 1.4890 MV/cm; true at 0.120 MV/cm/ns 1.4715 MV/cm
film 10 nm, area 10 um2, voltage 2.00 V, series 50 ohm
field / rough breakdown field (4 MV/cm) = 0.50
depolarizing field, screening 0.01 nm: 0.226 MV/cm
peak switching current 3.00 mA, series drop 0.150 V
local zero-field energy barrier times w^3 (no gradient energy, not an activation barrier) at 300 K: 6.03 kT
local zero-field energy barrier times w^3 (no gradient energy, not an activation barrier) at 358 K: 5.05 kT
energy dissipated 85.9 J/cm3, adiabatic rise from it 34.4 K (rough 2.5 J/cm3/K)
heat diffusion time across film 0.25 ns (rough 1 W/m/K)
wall tanh length w / rough lattice cell (0.5 nm) = 2.49
finished without a failed check
```
